# Hyperfine splitting of hydrogen: contact field, nuclear size and relativity, part 1

(Sections cited here and not found follow in the second part.)

**Q.** I doubt that a magnetic nucleus can split the ground state of hydrogen in first order. The field of a dipole $\mathbf m$ is $\frac{\mu_0}{4\pi}[3\mathbf n(\mathbf n\cdot\mathbf m)-\mathbf m]/r^3$ with $\mathbf n=\mathbf r/r$. Its average over directions is zero at every radius, and the 1s density is spherical. Where does an energy come from?

**A.** Your average is right. By isotropy $\langle n_in_j\rangle$ is a multiple of $\delta_{ij}$, and its trace is $\langle\mathbf n\cdot\mathbf n\rangle=1$, so $\langle n_in_j\rangle=\delta_{ij}/3$ and the bracket averages to zero. But your formula holds only outside the source, and the 1s electron has a finite density at the nucleus. Give the source a size $R$, compute the field everywhere, and shrink it afterwards. I use SI units throughout.

Let the magnetisation be $\mathbf M=\mathbf m\,\rho_M(r)$, with $\rho_M$ spherical and $\int\rho_M\,d^3r=1$. It is equivalent to the steady current $\mathbf J=\nabla\times\mathbf M$. Define

$$\phi(\mathbf r)=\int\frac{\rho_M(r')}{|\mathbf r-\mathbf r'|}\,d^3r',\qquad F(r)=\int_0^r4\pi s^2\rho_M(s)\,ds ,$$

so that $F$ is the enclosed fraction of the moment and $F'=4\pi r^2\rho_M$. The vector potential is $\mathbf A=\frac{\mu_0}{4\pi}\int\mathbf J(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'$ with $J_i=\epsilon_{ijk}(\partial'_j\rho_M)m_k$. An integration by parts, followed by $\partial'_j|\mathbf r-\mathbf r'|^{-1}=-\partial_j|\mathbf r-\mathbf r'|^{-1}$, turns $\int(\partial'_j\rho_M)/|\mathbf r-\mathbf r'|\,d^3r'$ into $\partial_j\phi$. Hence $\mathbf A=\frac{\mu_0}{4\pi}\nabla\phi\times\mathbf m$. The function $\phi$ obeys $\nabla^2\phi=-4\pi\rho_M$, because $1/r$ is harmonic away from the origin and $\nabla(1/r)=-\mathbf n/r^2$ has flux $-4\pi$ through every sphere around it. The divergence theorem on a sphere of radius $r$ then gives $4\pi r^2\phi'=-4\pi F$, that is $\nabla\phi=-h\,\mathbf r$ with $h=F/r^3$, and

$$\mathbf A=\frac{\mu_0}{4\pi}\,h(r)\,\mathbf m\times\mathbf r .$$

For the curl use $\nabla\times(h\mathbf v)=\nabla h\times\mathbf v+h\nabla\times\mathbf v$. Here $\nabla\times(\mathbf m\times\mathbf r)=\mathbf m(\nabla\cdot\mathbf r)-(\mathbf m\cdot\nabla)\mathbf r=2\mathbf m$, and $h'\mathbf n\times(\mathbf m\times\mathbf r)=rh'[\mathbf m-\mathbf n(\mathbf n\cdot\mathbf m)]$. Write $\mathbf T=3\mathbf n(\mathbf n\cdot\mathbf m)-\mathbf m$, so that $\mathbf n(\mathbf n\cdot\mathbf m)=(\mathbf T+\mathbf m)/3$. Then

$$\nabla\times(h\,\mathbf m\times\mathbf r)=\Big(2h+\tfrac23rh'\Big)\mathbf m-\tfrac13rh'\,\mathbf T .$$

Since $rh'=F'/r^2-3F/r^3$, the first coefficient is $2F'/(3r^2)=8\pi\rho_M/3$, and

$$\mathbf B=\frac{2\mu_0}{3}\,\mathbf m\,\rho_M(r)+\frac{\mu_0}{4\pi}\,K(r)\,\mathbf T,\qquad K=\frac{F}{r^3}-\frac{F'}{3r^2}.\tag{1}$$

Outside the source $F=1$ and $F'=0$, and your field is recovered. Inside there is a term parallel to $\mathbf m$ whose volume integral is $2\mu_0\mathbf m/3$ whatever $R$ is.

**Q.** Inside the source both terms of (1) can grow like $1/R^3$. Why does the second not leave a remnant at the origin as well?

**A.** Integrate it against a smooth function $f$ over a ball of radius $b$, a few times $R$, that holds the source. The constant part $f(0)$ drops out on each spherical shell because $\langle\mathbf T\rangle=0$. The rest obeys $|f-f(0)|\le Cr$, and $|\mathbf T|\le2|\mathbf m|$, so for $\rho_M\ge0$ the contribution is bounded by a constant times $\int_0^b|K|\,r^3dr\le\int_0^b(F+rF'/3)\,dr\le\tfrac43 b$, which vanishes with $R$. What survives is the integral of $\mathbf T f/r^3$ outside a small sphere, the spherical principal value, while $\rho_M\to\delta^3(\mathbf r)$:

$$\mathbf B=\frac{\mu_0}{4\pi}\,\mathrm{PV}\,\frac{3\mathbf n(\mathbf n\cdot\mathbf m)-\mathbf m}{r^3}+\frac{2\mu_0}{3}\,\mathbf m\,\delta^3(\mathbf r).\tag{2}$$

The origin of the $2/3$ shows in a second way of writing the same field. For constant $\mathbf m$, $\nabla\times(\nabla\phi\times\mathbf m)=(\mathbf m\cdot\nabla)\nabla\phi-\mathbf m\nabla^2\phi$. From $\partial_j\phi=-hx_j$ one gets $\partial_i\partial_j\phi=-h\delta_{ij}-rh'n_in_j=-(h+rh'/3)\delta_{ij}+K(3n_in_j-\delta_{ij})$, where $K=-rh'/3$ and $h+rh'/3=4\pi\rho_M/3$. In the point limit

$$\partial_i\partial_j\frac1r=\mathrm{PV}\,\frac{3n_in_j-\delta_{ij}}{r^3}-\frac{4\pi}{3}\delta_{ij}\,\delta^3(\mathbf r).$$

The delta weight in $\mathbf B$ is therefore $\frac{\mu_0}{4\pi}(-\frac{4\pi}{3}+4\pi)=\frac{2\mu_0}{3}$. In the language $\mathbf B=\mu_0(\mathbf H+\mathbf M)$, the field $\mathbf H$ supplies $-1/3$ and the magnetisation $+1$.

**Q.** You assumed a spherical magnetised blob. Would another source of the same moment not give another coefficient?

**A.** Not if the source is a steady current. Take any current inside a sphere of radius $b$. The curl form of the divergence theorem gives $\int\mathbf B\,dV=\oint\mathbf n\times\mathbf A\,dS$. On the sphere, with $r'<b$, expand $|\mathbf r-\mathbf r'|^{-1}=\sum_l r'^l\,b^{-l-1}P_l(\cos\theta)$, with $\theta$ the angle between $\mathbf r$ and $\mathbf r'$. The components of $\mathbf n$ are $l=1$ harmonics, so by orthogonality only the term $\mathbf n\cdot\mathbf r'/b^2$ contributes:

$$\oint\frac{\mathbf n\,dS}{|\mathbf r-\mathbf r'|}=\int\mathbf n\,(\mathbf n\cdot\mathbf r')\,d\Omega=\frac{4\pi}{3}\mathbf r' .$$

Hence $\int\mathbf B\,dV=\frac{\mu_0}{4\pi}\frac{4\pi}{3}\int\mathbf r'\times\mathbf J\,d^3r'=\frac{2\mu_0}{3}\mathbf m$, using $\mathbf m=\frac12\int\mathbf r'\times\mathbf J\,d^3r'$. The principal-value term integrates to zero over the ball, so the delta weight in (2) is fixed for every shape of current.

It does depend on the nature of the source. For a dipole made of opposite poles $q_k$ the field is $-\nabla\Phi$ with $\Phi=\frac{\mu_0}{4\pi}\sum_kq_k/|\mathbf r-\mathbf r_k|$, and the same surface integral gives $-\oint\Phi\,\mathbf n\,dS=-\frac{\mu_0}{3}\sum_kq_k\mathbf r_k$. The far field is the same, the contact term is half as large and reversed. So I do make one physical assumption: the nuclear field is $\nabla\times\mathbf A$, with no poles.

**Q.** Granted. How does this field enter the energy, and with what sign?

**A.** Let spins be measured in units of $\hbar$. The electron, of charge $-e$, has $\boldsymbol\mu_e=-g_e\mu_B\mathbf S$ with $g_e>0$, and the nucleus has $\mathbf m=g_N\mu_N\mathbf I$. I work to first order in $\mathbf m$. The Pauli Hamiltonian contains two terms linear in the field. The orbital one is proportional to $\mathbf A\cdot\mathbf p\propto h\,(\mathbf m\times\mathbf r)\cdot\mathbf p=h\,\mathbf m\cdot(\mathbf r\times\mathbf p)$, and it vanishes on an s state. The spin term is $-\boldsymbol\mu_e\cdot\mathbf B=+g_e\mu_B\,\mathbf S\cdot\mathbf B$. In an s state the part with $\mathbf T$ averages away shell by shell, which was your objection, and (1) leaves the operator in spin space

$$H_{\rm hf}=\frac{2\mu_0}{3}\,g_e\mu_B\,g_N\mu_N\;\mathbf S\cdot\mathbf I\int\rho_M|\psi|^2d^3r .\tag{3}$$

For a point moment the integral is $|\psi(0)|^2$, and (3) is the Fermi contact term. It vanishes for $l>0$, where $\psi(0)=0$; there the tensor and orbital terms give the splitting.

With $\mathbf F=\mathbf S+\mathbf I$ the total spin, of quantum number $F$ (not the enclosed fraction $F(r)$), squaring gives $\mathbf S\cdot\mathbf I=\frac12[F(F+1)-\frac34-I(I+1)]$. For the proton $I=\frac12$, so the values are $+\frac14$ for the three states $F=1$ and $-\frac34$ for $F=0$, and their difference is 1. For general $I$ the difference between $F=I\pm\frac12$ is $\frac12(I+\frac12)[(I+\frac32)-(I-\frac12)]=I+\frac12$. Since $g_p>0$, the triplet lies higher. In the singlet the spins are opposed, so the two moments are parallel; the contact field points along $\mathbf m$, and a moment parallel to the field has the lower energy.

The coordinate $\mathbf r$ is the electron's position relative to the nucleus, so $\psi$ is the wave function of relative motion, with reduced mass $m_r=m_eM/(m_e+M)$. Define $a=4\pi\varepsilon_0\hbar^2/(m_re^2)=a_0m_e/m_r$. The point-nucleus equation reads $\nabla^2\psi=(\kappa^2-2Z/(ar))\psi$ with $\kappa^2=-2m_rE/\hbar^2$. For $e^{-\kappa r}$ one has $\psi''+2\psi'/r=(\kappa^2-2\kappa/r)\psi$, so $\kappa=Z/a$, and $\int4\pi r^2e^{-2\kappa r}dr=\pi/\kappa^3$ gives $|\psi_0(0)|^2=Z^3/(\pi a^3)$. For $I=\frac12$,

$$\Delta E=\frac{2\mu_0}{3}\,g_e\mu_B\,g_N\mu_N\,\frac{Z^3}{\pi a^3}.\tag{4}$$

The size is easier to read in atomic constants. Use $\mu_B=e\hbar/2m_e$, $\mu_N=\mu_Bm_e/m_p$, $\mu_0e^2=4\pi\alpha\hbar/c$ and $a_0=\hbar/(\alpha m_ec)$. Then $\mu_0\mu_B^2=\pi\alpha\hbar^3/(m_e^2c)$ and $\mu_0\mu_B^2/(\pi a_0^3)=\alpha^4m_ec^2=2\alpha^2hcR_\infty$, since $hcR_\infty=\alpha^2m_ec^2/2$. For hydrogen

$$\nu=\frac{\Delta E}{h}=\frac83\,\alpha^2cR_\infty\,\frac{g_e}{2}\,g_p\,\frac{m_e}{m_p}\Big(\frac{m_r}{m_e}\Big)^3 .$$

**Q.** Put in numbers. Does this give the line known as 1420 MHz?

**A.** I take CODATA constants: $\mu_0=1.25663706\times10^{-6}$ N/A², $\mu_B=9.27401007\times10^{-24}$ J/T, $\mu_N=5.05078374\times10^{-27}$ J/T, $g_e=2.00231930$, $g_p=5.58569469$, $h=6.62607015\times10^{-34}$ J s, $a_0=5.29177211\times10^{-11}$ m and $m_e/m_p=5.44617021\times10^{-4}$. The $g$ factors are inputs; nothing here derives them. Then $m_r/m_e=1/(1+m_e/m_p)=0.99945568$, $a=a_0/0.99945568=5.29465409\times10^{-11}$ m and $|\psi_0(0)|^2=1/(\pi a^3)=2.1445558\times10^{30}$ m⁻³. The mean field that a proton of spin projection $\frac12$ presents to the electron is

$$B_c=\frac{2\mu_0}{3}\frac{g_p\mu_N}{2}|\psi_0(0)|^2=\frac{1.2566371\times10^{-6}}{3}\times5.5856947\times5.0507837\times10^{-27}\times2.1445558\times10^{30}\ \mathrm T=0.025343\ \mathrm T .$$

Equation (4) is $\Delta E=2g_e\mu_BB_c=2\times2.0023193\times9.27401\times10^{-24}\times0.025343\ \mathrm J=9.412\times10^{-25}$ J, or $9.41224\times10^{-25}$ J with unrounded $B_c$. Division by $h$ gives

$$\nu=1420.49\ \mathrm{MHz},$$

equal to $5.875\ \mu$eV, or a wavelength of 21.10 cm. The levels lie at $+\nu/4=355.12$ MHz and $-3\nu/4=-1065.36$ MHz from the unsplit position. The result exceeds the nominal 1420 MHz by $3.4\times10^{-4}$ of that figure. My claim is that (4) gives the splitting to 0.1 percent.

**Q.** A round figure is a soft target. What does "to 0.1 percent" demand?

**A.** It demands that every factor differing from 1 by more than $10^{-3}$ be kept, and there are two. With $g_e=2$ the frequency is 1418.84 MHz, a change of $-1.158\times10^{-3}$ relative to 1420.49 MHz. With an infinitely heavy proton, $a=a_0$, the factor $(m_r/m_e)^3=0.99836793$ is lost and the frequency is 1422.81 MHz, a change of $+1.635\times10^{-3}$ on the same base. You are right about the target: 1418.84 MHz also lies within 0.1 percent of the round 1420 MHz, so closeness to that figure settles nothing. The claim must rest on the size of the omitted terms, which means the size of the proton and relativity have to be examined.

**Q.** Then take the size of the nucleus. It shifts the 1s energy at second order in $ZR/a$. Should the hyperfine splitting not change at the same order?

**A.** It changes at first order. The integral in (3) samples $|\psi|^2$ over the nucleus, and the point solution has a cusp, $\psi_0\propto1-Zr/a$, linear in $r$. A charge of finite size rounds that cusp off, which is also a first-order change inside the nucleus. Both must be followed.

Let the charge density $\rho_E$ be spherical and of unit norm, with mean square radius $r_E^2$, and assume $R\ll a/Z$ for both densities, with tails that fall at least exponentially. Measure length in $a/Z$ and energy in $\hbar^2Z^2/(m_ra^2)$. The equation is $\nabla^2\psi=2(v-\varepsilon)\psi$ with $v=-\phi_E$, $\phi_E=\int\rho_E(s)/|\mathbf r-\mathbf s|\,d^3s$, and $\psi_0=e^{-r}/\sqrt\pi$, $\varepsilon_0=-\frac12$ for $v_0=-1/r$. The useful function is

$$U(r)=\int\rho_E(s)\,|\mathbf r-\mathbf s|\,d^3s .$$

We have $\nabla^2r=r^{-2}(r^2)'=2/r$, with no delta term because the flux of $\nabla r=\mathbf n$ through a small sphere tends to zero. Therefore $\nabla^2U=2\phi_E$. For the form of $U$ outside the charge, average $|\mathbf r-\mathbf s|$ over the cosine $u$ of the angle between the vectors:

$$\frac12\int_{-1}^1\sqrt{r^2+s^2-2rsu}\;du=\frac{(r+s)^3-|r-s|^3}{6rs}=r_>+\frac{r_<^2}{3r_>},$$

where the last step uses $(r+s)^3-(r-s)^3=6r^2s+2s^3$ for $r>s$, and $r_>$, $r_<$ are the larger and smaller of the two. Outside the charge $U=r+r_E^2/(3r)$.

Put $\psi=\psi_0(1+\eta)$, $\delta v=1/r-\phi_E$, $\delta\varepsilon=\varepsilon-\varepsilon_0$. Expanding the Laplacian of the product and subtracting the equation for $\psi_0$ leaves $\psi_0\nabla^2\eta+2\psi_0'\eta'=2(\delta v-\delta\varepsilon)\psi_0(1+\eta)$. Multiplying by $r^2\psi_0$ makes the left side a total derivative. To first order the $\eta$ on the right is dropped:

$$\big(r^2e^{-2r}\eta'\big)'=2r^2e^{-2r}(\delta v-\delta\varepsilon).\tag{5}$$

Integrate over all $r$. The left side vanishes, $\int_0^\infty r^2e^{-2r}dr=\frac14$, and $e^{-2r}\approx1$ where $\delta v\ne0$, so $\delta\varepsilon=4\int r^2\delta v\,dr$. Because $2r^2\delta v=[r^2(1-U')]'$ and $r^2(1-U')\to r_E^2/3$, this is $\delta\varepsilon=\frac23r_E^2$, the second-order shift you mentioned.

Inside, for $r$ of order $R$, set $e^{-2r}=1$ and drop $\delta\varepsilon$; both change $\eta$ by $O(R^2)$. Then $r^2\eta'=r^2(1-U')$ and

$$\eta_{\rm in}=r-U(r)+c .$$

Multiplying by $\psi_0=\psi_0(0)(1-r+\dots)$ cancels the cusp:

$$\psi=\psi_0(0)\,[1-U(r)+c]+O(R^2).$$

**Q.** Everything now hangs on $c$. If $c$ were of order $R$ it would compete with $U$. Why is it smaller?

So far the contact energy (3) has been derived, its point-nucleus value for hydrogen found to be 1420.49 MHz, and the wave function inside a finite nucleus obtained up to the constant $c$. It remains to fix $c$, to find the resulting size correction, and to examine relativity and the other omitted terms on which the 0.1 percent claim depends.
